# The Brooks-Herring momentum-relaxation rate from Born scattering by screened ions

## 1. Definitions and conventions

Electrons of charge $-e$ occupy an isotropic parabolic band, $E=\hbar^2k^2/2m$, in a crystal of volume $\Omega$ and static permittivity $\varepsilon$ (absolute, SI units). There are $N_I$ fixed ions per unit volume, each of charge $+Ze$ or $-Ze$, at random, uncorrelated positions. Write $\mathbf q=\mathbf k'-\mathbf k$ for the wave-vector transfer, $\theta$ for the angle between $\mathbf k$ and $\mathbf k'$, and $c=\cos\theta$. The chemical potential is $\zeta$; $\mu$ denotes mobility. Spin is conserved, so final states of one spin are counted.

The result to be derived, at leading order in the ion potential, is

$$\frac1{\tau_m(k)}=\frac{N_IZ^2e^4m}{8\pi\varepsilon^2\hbar^3k^3}\,B(b),\qquad B(b)=\ln(1+b)-\frac{b}{1+b},\qquad b=4k^2L^2, \tag{1}$$

where $L$ is the screening length.

## 2. The screened potential

Take a positive ion at the origin. Its electrostatic potential $\phi$ lowers the electron energy by $e\phi$, which acts locally like a rise of the chemical potential. If $\phi$ varies slowly and $e\phi$ is small, the extra electron density is $\delta n=e\phi\,\partial n/\partial\zeta$. The unperturbed electron charge is cancelled by the average background, so Poisson's equation reads

$$\nabla^2\phi=-\frac1\varepsilon\left[Ze\,\delta(\mathbf r)-e\,\delta n\right]
=-\frac{Ze}{\varepsilon}\delta(\mathbf r)+\frac{\phi}{L^2},\qquad \frac1{L^2}=\frac{e^2}{\varepsilon}\frac{\partial n}{\partial\zeta}.$$

Away from the origin, $(r\phi)''=r\phi/L^2$. The solution that decays is $\phi=Ce^{-r/L}/r$. Close to the ion the field must be that of the bare charge, which fixes $C=Ze/4\pi\varepsilon$. The electron's potential energy is therefore

$$U(r)=\mp\frac{Ze^2}{4\pi\varepsilon}\frac{e^{-r/L}}{r},$$

with the upper sign for a positive ion. In a nondegenerate gas $n\propto e^{\zeta/k_BT}$, so $\partial n/\partial\zeta=n/k_BT$ and $L^2=\varepsilon k_BT/(ne^2)$.

## 3. The matrix element

Between plane waves normalised in $\Omega$, one ion at the origin gives $U_{\mathbf q}=\Omega^{-1}\int e^{-i\mathbf q\cdot\mathbf r}U\,d^3r$. With $s$ the cosine of the angle between $\mathbf q$ and $\mathbf r$,

$$\int e^{-i\mathbf q\cdot\mathbf r}\frac{e^{-r/L}}r d^3r
=2\pi\int_0^\infty re^{-r/L}\int_{-1}^1e^{-iqrs}ds\,dr
=\frac{4\pi}{q}\int_0^\infty e^{-r/L}\sin(qr)\,dr.$$

The last integral is the imaginary part of $1/(L^{-1}-iq)$, which is $q/(q^2+L^{-2})$. Hence

$$|U_{\mathbf q}|=\frac{Ze^2}{\varepsilon\Omega}\frac1{q^2+L^{-2}}.$$

An ion at $\mathbf R_j$ contributes the phase $e^{-i\mathbf q\cdot\mathbf R_j}$. The squared sum of phases is the number of ions, $N_I\Omega$, plus cross terms $e^{-i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)}$. For independent, uniformly distributed positions these average to zero when $\mathbf q\ne0$. The squared matrix element is thus $N_I\Omega|U_{\mathbf q}|^2$. The sign of the ion has dropped out. The golden rule gives

$$W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}\frac{N_I}{\Omega}\left(\frac{Ze^2}{\varepsilon}\right)^2\frac{\delta(E-E')}{(q^2+L^{-2})^2}.\tag{2}$$

## 4. Why the weight is $1-\cos\theta$

In a uniform field $\mathbf F$ the force is $-e\mathbf F$. Write the distribution as $f=f_0(E)+g$, with $g$ of first order in $\mathbf F$. Since $\nabla_{\mathbf k}f_0=\hbar\mathbf v f_0'$, the steady Boltzmann equation is

$$-e\mathbf F\cdot\mathbf v\,f_0'=-\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\,[g(\mathbf k)-g(\mathbf k')].$$

The exclusion factors have cancelled because $W$ is symmetric: $f(1-f')-f'(1-f)=f-f'$, with primes here marking the final state.

Try $g=A(E)\cos\alpha$, where $\alpha$ is the angle between $\mathbf k$ and $\mathbf F$. Scattering keeps $E$, and $W$ depends on the final direction through $\theta$ alone. Averaging $\cos\alpha'$ over the azimuth around $\mathbf k$ gives $\cos\alpha\cos\theta$. The right side becomes $-g/\tau_m$, with

$$\frac1{\tau_m}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\theta),\qquad g=e\tau_m\,\mathbf F\cdot\mathbf v\,f_0'.\tag{3}$$

The trial form therefore solves the equation. A deflection by a small angle removes little forward momentum and is counted accordingly.

## 5. The angular integral

Replace the sum in (3) by $\Omega(2\pi)^{-3}\int d^3k'$. The volume cancels. The azimuth gives $2\pi$, and since $dE'=\hbar^2k'dk'/m$,

$$\int_0^\infty k'^2\,\delta(E-E')\,dk'=\frac{mk}{\hbar^2}.$$

Collecting factors,

$$\frac1{\tau_m}=\frac{2\pi}{\hbar}N_I\left(\frac{Ze^2}{\varepsilon}\right)^2\frac{2\pi}{8\pi^3}\frac{mk}{\hbar^2}\,I
=\frac{N_IZ^2e^4mk}{2\pi\varepsilon^2\hbar^3}\,I,\qquad
I=\int_{-1}^{1}\frac{(1-c)\,dc}{(q^2+L^{-2})^2}.$$

On the energy shell $k'=k$, so $q^2=2k^2(1-c)$. Let $u=q^2L^2=2k^2L^2(1-c)$. Then

$$1-c=\frac{u}{2k^2L^2},\qquad dc=-\frac{du}{2k^2L^2},\qquad (q^2+L^{-2})^2=\frac{(1+u)^2}{L^4}.$$

The limits $c=1$ and $c=-1$ become $u=0$ and $u=4k^2L^2=b$. Reversing the limits absorbs the minus sign, and the powers of $L$ cancel:

$$I=\frac1{4k^4}\int_0^b\frac{u\,du}{(1+u)^2}
=\frac1{4k^4}\int_0^b\left[\frac1{1+u}-\frac1{(1+u)^2}\right]du.$$

The first piece integrates to $\ln(1+b)$. The second integrates to $1-1/(1+b)=b/(1+b)$. Inserting $I=B(b)/4k^4$ gives (1).

For use with energies, $k^3=(2mE)^{3/2}/\hbar^3$, and $8\pi\cdot2\sqrt2=16\sqrt2\,\pi$, so

$$\frac1{\tau_m(E)}=\frac{N_IZ^2e^4}{16\sqrt2\,\pi\varepsilon^2\sqrt m\,E^{3/2}}B(b),\qquad b=\frac{8mEL^2}{\hbar^2}.$$

**Two numerical tests.** In units $\hbar=m=k=1$, with $Ze^2/\varepsilon=N_I=1$ and $1/L=0.8$, the golden-rule sum was evaluated over a cubic lattice of final states of spacing 0.03. The energy delta function was a Gaussian of width 0.05 and then $0.05\sqrt2$, extrapolated to remove the quadratic width error. The sum divided by the formula is 1.00007. Separately, the radial Schrödinger equation was solved for a weak Yukawa potential with $Z/(ka_B)=0.02$ and $kL=2$, where $a_B$ is defined in section 7. The momentum-transfer cross-section, averaged over both signs of the ion, divided by the Born value is 0.99993.

## 6. Reading the two terms

For $1\ll u\ll b$ the integrand is close to $1/u$: equal ratios of $q$ contribute equally. This is the origin of the logarithm, which extends from $q\sim1/L$ up to backscattering at $q=2k$. The subtracted term comes from $u$ up to a few (for large $b$, half of it from $u<1$ and three quarters from $u<3$), where screening has weakened the potential.

**Large $b$.** Here $B\to\ln b-1$. The subtraction saturates at one, which matters unless the logarithm is very large. As $L\to\infty$ at fixed $k$ the rate diverges, so this treatment of the bare Coulomb potential gives no finite rate.

**Small $b$.** Expand both terms:

$$B=\left(b-\frac{b^2}{2}+\frac{b^3}{3}\right)-\left(b-b^2+b^3\right)+\dots=\frac{b^2}2-\frac{2b^3}{3}+\dots$$

The linear terms cancel. With $b^2/2=8k^4L^4$, the rate tends to $N_IZ^2e^4mkL^4/(\pi\varepsilon^2\hbar^3)$. It is proportional to speed, as for a short-range target of fixed cross-section. Without the rational term the power of $k$ would be wrong.

**Total rate.** Omitting the weight $1-c$ gives

$$\int_{-1}^1\frac{dc}{(q^2+L^{-2})^2}=\frac{L^2}{2k^2}\int_0^b\frac{du}{(1+u)^2}
=\frac1{4k^4}\frac{b^2}{2(1+b)},$$

where $2k^2L^2=b/2$ was used. For large $b$ this bracket grows as $b/2$ while $B$ grows logarithmically. Most collisions are then small deflections, each of which hardly relaxes the current, though together they can supply a sizeable part of the relaxation.

## 7. When the Born approximation holds

Define the effective Bohr radius $a_B=4\pi\varepsilon\hbar^2/(me^2)$. Substituting $e^2/\varepsilon=4\pi\hbar^2/(ma_B)$ in (1) gives

$$\frac1{\tau_m}=\frac{2\pi N_IZ^2\hbar}{m\,a_B^2k^3}B(b).\tag{4}$$

For fast electrons, the potential acting over a distance $r$ for a time $r/v$ produces a phase of order $Ze^2/(4\pi\varepsilon\hbar v)=Z/(ka_B)$, apart from a logarithm. This must be small. For slow electrons, the Born scattering length has magnitude

$$\frac{m}{2\pi\hbar^2}\left|\int U\,d^3r\right|=\frac{m}{2\pi\hbar^2}\frac{Ze^2L^2}{\varepsilon}=\frac{2ZL^2}{a_B}.$$

It must be small compared with the range $L$, which requires $2ZL\ll a_B$. The limit $b\to0$ of the formula is trustworthy only under this second condition.

## 8. Mobility in two limits

**Nondegenerate gas.** Here $f_0'=-f_0/k_BT$. Equation (3) gives a drift speed per unit field $\mu=(e/k_BT)\langle v_z^2\tau_m\rangle$. Replace $v_z^2$ by $v^2/3=2E/3m$ and use the density of states $\propto\sqrt E$. Integration by parts gives $\int E^{3/2}e^{-E/k_BT}dE=\tfrac32k_BT\int E^{1/2}e^{-E/k_BT}dE$, hence

$$\mu=\frac em\langle\tau_m\rangle,\qquad
\langle\tau_m\rangle=\frac{\int\tau_mE^{3/2}e^{-E/k_BT}dE}{\int E^{3/2}e^{-E/k_BT}dE}.$$

Apart from $B$, $\tau_m\propto E^{3/2}$, so the numerator contains $x^3e^{-x}$ with $x=E/k_BT$. This peaks at $x=3$. Freezing the slowly varying $B$ there leaves $\langle x^{3/2}\rangle=\Gamma(4)/\Gamma(5/2)=8/\sqrt\pi$, and

$$\mu\approx\frac{128\sqrt{2\pi}\,\varepsilon^2(k_BT)^{3/2}}{\sqrt m\,e^3Z^2N_I\,B(b_{3k_BT})}.$$

**Zero temperature, degenerate gas.** Now $n=k_F^3/3\pi^2$ and $\partial n/\partial\zeta=mk_F/(\pi^2\hbar^2)$. Thus $1/L^2=4k_F/(\pi a_B)$ and $b=\pi k_Fa_B$ at the Fermi surface. Since $-f_0'=\delta(E-\zeta)$ and the density of states at the Fermi surface is $\partial n/\partial\zeta=3n/2\zeta$, equation (3) gives $\mu=(e/n)(3n/2\zeta)(2\zeta/3m)\tau_m=e\tau_m/m$, with $\tau_m$ taken at $k_F$. For $Z=1$ and $N_I=n$, equation (4) gives

$$\mu=\frac{e\tau_m}{m}=\frac{3\pi e a_B^2}{2\hbar\,B(\pi k_Fa_B)}.$$

More ions and faster electrons compensate, leaving density dependence in $B$ alone. The Born condition is $k_Fa_B\gg1$, and it is approached slowly: for donors the phase-shift rate exceeds the Born rate by 21% at $k_Fa_B=3$ (about $9\times10^{17}$ cm$^{-3}$ in GaAs) and by 4.5% at $k_Fa_B=10$. The formula also uses the long-wavelength screening length out to $q=2k_F$; wave-vector-dependent (Lindhard) screening raises the rate by 6% and 2% at these two values. In GaAs, $k_Fa_B=10$ lies at densities where the band is no longer parabolic.

## 9. Worked example: n-type GaAs at 77 K

Take $3\times10^{15}$ cm$^{-3}$ singly charged donors, all ionised and uncompensated, so $N_I=n$. Rough typical band parameters are $m=0.067\,m_e$ and $\varepsilon=12.9\,\varepsilon_0$. With $k_BT=6.635$ meV,

$$L^2=\frac{(1.142\times10^{-10})(6.635\times10^{-3})}{(1.602\times10^{-19})(3\times10^{21})}\ \mathrm{m^2},\qquad L=39.7\ \mathrm{nm}.$$

At $E=3k_BT=19.9$ meV, $k=0.1871$ nm$^{-1}$ and $b=4(0.1871\times39.71)^2=221$. The bracket is $5.402-0.996=4.406$. Dropping the rational term would raise the rate by 23%. The total collision rate is 25 times the momentum-relaxation rate.

With $a_B=10.19$ nm and $\hbar/m=1.728\times10^{15}$ nm$^2$/s, equation (4) gives

$$\frac1{\tau_m}=\frac{2\pi(3\times10^{-6})(1.728\times10^{15})}{(10.19)^2(0.1871)^3}(4.406)=2.11\times10^{11}\ \mathrm{s^{-1}},$$

or $\tau_m=4.74$ ps. At $k_BT$ the rate is $8.28\times10^{11}$ s$^{-1}$, larger by a factor of 3.9. The factor $3^{3/2}=5.2$ from the prefactor is reduced by the bracket ratio $3.326/4.406$.

Freezing the bracket gives $\langle\tau_m\rangle=4.738\,(8/\sqrt\pi)/3^{3/2}=4.12$ ps and $\mu=1.08\times10^5$ cm$^2$/Vs. The full energy integral gives $1.06\times10^5$ cm$^2$/Vs (10.6 m$^2$/Vs).

## 10. What the example neglects

The following are separate estimates, each made with the other settings held fixed. They should not be multiplied together.

**Born error.** At $3k_BT$, $1/(ka_B)=0.52$, which is not small. Numerical phase shifts for the same Yukawa potential give 0.99 of the Born rate for attractive ions and 0.81 for repulsive ones. The average is 0.90 and half the difference is 0.09. For donors at this energy, a charge-even reduction nearly cancels a charge-odd increase. The close agreement is therefore no evidence that higher orders are small. The mobility becomes $1.07\times10^5$ cm$^2$/Vs for attractive ions and $1.32\times10^5$ for repulsive ones.

**Phonons.** At $3k_BT$, with a deformation potential of 7 eV and each collision weighted by $1-(k'/k)\cos\theta$, the polar-optical, acoustic and piezoelectric rates sum to $7.1\times10^{10}$ s$^{-1}$, a third of the ion rate. This weight understates optical-phonon absorption, which is followed by prompt re-emission. Solving the Boltzmann equation iteratively raises the effective polar rate from $1.0\times10^{10}$ to $2.5\times10^{10}$ s$^{-1}$ and the sum to $8.7\times10^{10}$ s$^{-1}$, about 40% of the ion rate. At $6k_BT=39.8$ meV, electrons can emit the 36 meV optical phonon. The polar-optical rate is then $2.2\times10^{12}$ s$^{-1}$, 26 times the ion rate. With $B$ frozen, the fraction of the mobility integral above threshold, $x_0=36/6.635=5.43$, is $e^{-x_0}(1+x_0+x_0^2/2+x_0^3/6)=0.21$; the growth of $B$ with energy lowers it to 0.18. Adding all rates lowers the mobility to $6.5\times10^4$ cm$^2$/Vs. Inelastic scattering has no strict relaxation time, and the iterative solution gives about $6.2\times10^4$. The result depends on the deformation potential: the iterative value is $6.0\times10^4$ for 8.6 eV and $5.3\times10^4$ for 12 eV.

**Electron-electron collisions.** These conserve total momentum but redistribute it over energy. If they are fast enough to impose a Maxwellian drifting at speed $v_d$, then $g$ has magnitude $mv_zv_df_0/k_BT$. Balancing the field's force against momentum loss to ions gives $eF=mv_d\langle1/\tau_m\rangle$, with the same $E^{3/2}$ weight. The mobility is then $e/(m\langle1/\tau_m\rangle)=4.9\times10^4$ cm$^2$/Vs, 0.47 of the independent-electron value, both with Born rates. Half of $\langle1/\tau_m\rangle$ comes from $E<k_BT$, where the Born rate fails ($2L/a_B=7.8$; for donors the phase-shift rate is 0.73 of it at $0.2k_BT$ and 0.47 at $0.05k_BT$). With phase-shift rates the drifted value for donors is $5.5\times10^4$ cm$^2$/Vs, about half the independent-electron value.

**Statistics and screening.** Fermi statistics change the mobility by under 1%, and the wave-vector dependence of static screening by about 1%. Linear screening itself is less secure. The bare Coulomb energy equals $k_BT$ at 16.8 nm, well inside $L$. The mean ion spacing, 69 nm, is less than $2L$, so screening clouds overlap. A sphere of radius $L$ contains on average $4\pi L^3n/3=0.8$ electron, so the smooth cloud is a mean-field average. The effect of these last three points on mobility is not estimated here.

**Ionisation and band shape.** The unscreened hydrogenic binding energy, 5.5 meV, would leave 83% of donors ionised. The ion-limited mobility would rise to $1.22\times10^5$ cm$^2$/Vs if neutral donors did not scatter. That figure counts only free electrons in $L$; including screening by the bound electrons gives $1.26\times10^5$. Neutral donors do scatter: a static Born estimate brings the mobility to $1.18\times10^5$, and the low-energy Erginsoy rate $20N_0\hbar a_B/m$ for a neutral density $N_0$, which overstates the effect at these energies, brings it to $5.9\times10^4$. The sign of the net correction is therefore not fixed here. Screening weakens the binding (to about 3.1 meV in the Yukawa potential, 87% ionised) and hence this correction. Nonparabolicity raises the mass by about 2% at $3k_BT$.

**Comparison with real material.** GaAs layers with an electron density near that of the example have mobilities at 77 K of very roughly several times $10^4$ cm$^2$/Vs, below the ion-only result. Purer layers can have higher mobilities. Real layers also contain acceptors, which break the assumption $N_I=n$. If donors and acceptors are all ionised, $N_I=N_D+N_A$ while $n=N_D-N_A$. For $N_A=N_D/3$, $N_I=2n$. At fixed $n$ and $L$ the Born mobility halves to $5.3\times10^4$ cm$^2$/Vs, before phonons are added. A measured mobility therefore cannot be compared with (1) on the basis of electron density alone; the total ion density is needed. The remaining values are in the numerical output.

## Computed results

```
test lattice sum / formula: 1.00007
test weak phase shifts / formula: 0.99993
temperature: 77 K
donor density = electron density: 3e+15 cm^-3
band mass: 0.067 m_e
static relative permittivity: 12.9
kT: 6.635 meV
screening length L: 39.71 nm
effective Bohr radius: 10.19 nm
E=1kT: E=6.64 meV, k=0.1080 nm^-1, b=73.6
  ln(1+b)=4.3121, b/(1+b)=0.9866, bracket=3.3255
  rate=8.278e+11 s^-1, tau=1.208 ps
E=3kT: E=19.91 meV, k=0.1871 nm^-1, b=220.8
  ln(1+b)=5.4017, b/(1+b)=0.9955, bracket=4.4062
  rate=2.111e+11 s^-1, tau=4.738 ps
E=6kT: E=39.81 meV, k=0.2646 nm^-1, b=441.6
  ln(1+b)=6.0926, b/(1+b)=0.9977, bracket=5.0949
  rate=8.629e+10 s^-1, tau=11.589 ps
total rate / momentum rate at 3kT: 24.94
rate excess if rational term dropped, 3kT: 22.6 %
Brooks-Herring mobility: 1.059e+05 cm2/Vs
mobility, bracket frozen at 3kT: 1.08e+05 cm2/Vs
Born parameter 1/(k a_B) at 3kT: 0.5246
phase-shift/Born rate at 3kT, attractive: 0.9915
phase-shift/Born rate at 3kT, repulsive: 0.8126
phase-shift mobility, attractive: 1.072e+05 cm2/Vs
phase-shift mobility, repulsive: 1.318e+05 cm2/Vs
electron density / Nc: 0.05301
degenerate / Debye value of 1/L^2: 0.9816
mobility with Fermi statistics: 1.066e+05 cm2/Vs
mobility with q-dependent screening: 1.045e+05 cm2/Vs
LO phonon energy: 36 meV
high-frequency relative permittivity: 10.9
deformation potential: 7 eV
elastic stiffness: 140 GPa
piezoelectric coupling K^2: 0.003
polar-optical rate at 3kT: 1.005e+10 s^-1
polar-optical rate at 6kT: 2.248e+12 s^-1
acoustic rate at 3kT: 2.96e+10 s^-1
piezoelectric rate at 3kT: 3.173e+10 s^-1
mobility with phonon rates added: 6.527e+04 cm2/Vs
mobility, drifted-Maxwellian limit: 4.941e+04 cm2/Vs
unscreened donor binding energy: 5.478 meV
ionised fraction with that binding: 0.8323
mobility with that ionised fraction: 1.222e+05 cm2/Vs
band gap used for nonparabolicity: 1.5 eV
nonparabolic mass increase at 3kT: 2.31 %
mean ion spacing N^(-1/3): 69.34 nm
radius where bare Coulomb energy = kT: 16.82 nm
```
